\section*{One-loop QED form factors at timelike momentum: cut, Coulomb phase, threshold, part 1}

(Sections cited here and not found follow in the second part.)

\section{The form factors and their continuation to timelike momentum}

\subsection{Pair creation and conventions}

A virtual photon with enough energy creates an electron and a positron, which then separate. While they separate they attract each other. The attraction raises the probability of creating the pair at a point and gives the outgoing wave a phase. Because the Coulomb force has infinite range, the phase grows without limit as the screening of the force is removed. In scattering of an electron by a spacelike photon, the same vertex function is real. The question is how one analytic function contains both situations, and which of its terms describe the attraction of the pair.

We use $\hbar=c=1$ and, unless $m$ is written explicitly, set the electron mass $m=1$. The metric is $(+,-,-,-)$. The outgoing electron has momentum $p_1$, the outgoing positron $p_2$, and
\begin{equation}
q=p_1+p_2,\qquad s=q^2,\qquad r=\tfrac12(p_1-p_2),\qquad p_1^2=p_2^2=1 .
\end{equation}
The vertex between the spinors $\bar u(p_1)$ and $v(p_2)$ is
\begin{equation}
\Gamma^\mu=\gamma^\mu F_1(s)+\frac{i\sigma^{\mu\nu}q_\nu}{2}F_2(s),
\qquad \sigma^{\mu\nu}=\tfrac i2[\gamma^\mu,\gamma^\nu].
\end{equation}
Vacuum polarization is not part of this vertex. The charge is defined on shell, $F_1(0)=1$. A small photon mass $\lambda$ regulates the infrared region; terms that vanish with $\lambda$ are dropped, and $\mathcal L=\ln(m^2/\lambda^2)$. Everything below is of first order in $\alpha=e^2/4\pi$.

\subsection{The loop integral and its spinor algebra}

Let $k$ be the momentum of the internal electron line that ends at the outgoing electron. The two vertices $-ie\gamma$, the two fermion propagators and the photon propagator in Feynman gauge have the product of factors $(-ie)^2\,i^2\,(-i)=-ie^2$. The correction is therefore
\begin{align}
\Gamma^\mu_{(1)}&=-ie^2\!\int\!\frac{d^4k}{(2\pi)^4}
\frac{N^\mu}{[(p_1-k)^2-\lambda^2][k^2-1][(k-q)^2-1]},
\label{loop}\\
N^\mu&=\gamma^\nu(\slashed k+1)\gamma^\mu(\slashed k-\slashed q+1)\gamma_\nu .
\end{align}
Each denominator carries $+i0$. The contraction identities $\gamma^\nu\slashed a\gamma^\mu\slashed b\gamma_\nu=-2\slashed b\gamma^\mu\slashed a$, $\gamma^\nu\slashed a\gamma^\mu\gamma_\nu=\gamma^\nu\gamma^\mu\slashed a\gamma_\nu=4a^\mu$ and $\gamma^\nu\gamma^\mu\gamma_\nu=-2\gamma^\mu$ give
\begin{equation}
N^\mu=2(\slashed q-\slashed k)\gamma^\mu\slashed k
+4(2k-q)^\mu-2\gamma^\mu .
\label{num}
\end{equation}

To reduce this expression we need $\slashed p_i\gamma^\mu\slashed p_j$ between the spinors, where $\bar u\slashed p_1=\bar u$ and $\slashed p_2v=-v$. Moving a momentum to the spinor on which it acts gives
\begin{align}
\slashed p_1\gamma^\mu\slashed p_1&\to2p_1^\mu-\gamma^\mu
\to2r^\mu-\gamma^\mu,\nonumber\\
\slashed p_2\gamma^\mu\slashed p_2&\to-2p_2^\mu-\gamma^\mu
\to2r^\mu-\gamma^\mu,\nonumber\\
\slashed p_1\gamma^\mu\slashed p_2&\to-\gamma^\mu,\nonumber\\
\slashed p_2\gamma^\mu\slashed p_1&\to-4r^\mu-(s-3)\gamma^\mu .
\label{bil}
\end{align}
For the last line, write $\slashed p_2\gamma^\mu\slashed p_1=2p_1^\mu\slashed p_2-\slashed p_2\slashed p_1\gamma^\mu$ and $\slashed p_2\slashed p_1=2p_1\!\cdot p_2-\slashed p_1\slashed p_2$. The terms are then $-2p_1^\mu$, $-2p_1\!\cdot p_2\,\gamma^\mu$ and $\slashed p_2\gamma^\mu\to2p_2^\mu+\gamma^\mu$, with $2p_1\!\cdot p_2=s-2$. In the first two lines a term proportional to $q^\mu$ has been dropped. Its coefficients are $+1$ and $-1$, so it cancels whenever the two products enter symmetrically, as they do in both applications below.

The vector $r^\mu$ is removed by the Gordon identity. From $i\sigma^{\mu\nu}q_\nu=-\frac12(\gamma^\mu\slashed q-\slashed q\gamma^\mu)$, with $\gamma^\mu\slashed q\to2p_1^\mu-2\gamma^\mu$ and $\slashed q\gamma^\mu\to2p_2^\mu+2\gamma^\mu$, one finds
\begin{equation}
r^\mu\to\gamma^\mu-\tfrac12 i\sigma^{\mu\nu}q_\nu .
\label{gordon}
\end{equation}
A coefficient $R$ of $r^\mu$ thus adds $R$ to $F_1$ and $-R$ to $F_2$.

\subsection{Feynman parameters}

Assign $x$ to the denominator $k^2-1$, $y$ to $(k-q)^2-1$ and $z=1-x-y$ to the photon. Completing the square requires $k=\ell+a$ with
\begin{equation}
a=yq+zp_1=(1-x)p_1+yp_2,\qquad b=q-a=xp_1+(1-y)p_2 .
\end{equation}
The combined denominator is $(\ell^2-\Delta)^3$. Using $2q\cdot p_1=s$ and $w=x+y$,
\begin{align}
\Delta&=(yq+zp_1)^2-ys-z+z\lambda^2+(1-z)\nonumber\\
&=ys(y+z)-ys+(1-z)^2+z\lambda^2
=w^2-sxy+(1-w)\lambda^2 .
\end{align}

Terms linear in $\ell$ vanish. The quadratic term is $-2\slashed\ell\gamma^\mu\slashed\ell\to\ell^2\gamma^\mu$, because $\ell^\alpha\ell^\beta\to\ell^2g^{\alpha\beta}/4$. The rest is (\ref{num}) at $k=a$, namely $2\slashed b\gamma^\mu\slashed a+4(a-b)^\mu-2\gamma^\mu$. The products (\ref{bil}) enter $\slashed b\gamma^\mu\slashed a$ with weights $x(1-x)$, $y(1-y)$, $xy$ and $(1-x)(1-y)\equiv P=1-w+xy$, in that order. The coefficient of $\gamma^\mu$ in $\slashed b\gamma^\mu\slashed a$ is
\begin{equation}
-(w-w^2+3xy)-(s-3)P=-sP+3-4w+w^2 ,
\end{equation}
and that of $r^\mu$ is
\begin{equation}
2(w-w^2+2xy)-4P=-2(1-w)(2-w).
\end{equation}
Since $a-b\to2(1-w)r$, the total coefficient of $r^\mu$ is
\begin{equation}
-4(1-w)(2-w)+8(1-w)=4w(1-w).
\end{equation}
The omitted $q^\mu$ terms are odd under $x\leftrightarrow y$ and integrate to zero. With (\ref{gordon}), the constant part of the numerator becomes
\begin{equation}
-2n\,\gamma^\mu-4w(1-w)\frac{i\sigma^{\mu\nu}q_\nu}{2},
\qquad n=sP-2+2w+w^2 .
\end{equation}

The momentum integrals are done for $s<0$, where $\Delta>0$. The coefficients found above are polynomials in $s$, so they may be used there. Rotating $\ell^0=i\ell_E^0$ and setting $\tau=\ell_E^2$ gives
\begin{align}
\int\!\frac{d^4\ell}{(2\pi)^4}\frac1{(\ell^2-\Delta)^3}
&=-\frac{i}{16\pi^2}\int_0^\infty\!\frac{\tau\,d\tau}{(\tau+\Delta)^3}
=-\frac{i}{32\pi^2\Delta},\\
\int\!\frac{d^4\ell}{(2\pi)^4}\left[\frac{\ell^2}{(\ell^2-\Delta)^3}-
\frac{\ell^2}{(\ell^2-\Delta_M)^3}\right]
&=\frac{i}{16\pi^2}\ln\frac{\Delta_M}{\Delta}.
\end{align}
Here the ultraviolet region is regulated by subtracting the same diagram with a large photon mass $M$. For large $M$, $\Delta_M\to zM^2$ does not depend on $s$, and the subtraction at $s=0$ removes it. Including the factor 2 of the Feynman formula and $-ie^2$, and writing $\Delta_0$, $n_0$ for the values at $s=0$,
\begin{align}
F_1-1&=\frac{\alpha}{2\pi}\int\!dx\,dy\left[
-\ln\frac{\Delta}{\Delta_0}+\frac n\Delta-\frac{n_0}{\Delta_0}\right],\\
F_2&=\frac{\alpha}{2\pi}\int\!dx\,dy\,\frac{2w(1-w)}{\Delta}.
\end{align}

\subsection{Reduction to one variable}

Set $x=wu$ and $y=w(1-u)$, so that $dx\,dy=w\,dw\,du$. Then
\begin{equation}
\Delta=w^2D+\lambda^2(1-w),\qquad D=1-su(1-u).
\end{equation}
For $\lambda\to0$ the three integrals needed are
\begin{equation}
\int_0^1\!\frac{w\,dw}{\Delta}\to\frac{\ln D+\mathcal L}{2D},\quad
\int_0^1\!\frac{w^2dw}{\Delta}\to\frac1D,\quad
\int_0^1\!\frac{w^3dw}{\Delta}\to\frac1{2D}.
\end{equation}
The first contains the infrared logarithm, from the range $\lambda\ll w\ll1$, where the photon is soft. In powers of $w$,
\begin{equation}
n=(s-2)+(2-s)w+(2-D)w^2,
\end{equation}
because $su(1-u)+1=2-D$. The subtraction at $s=0$, where $D=1$, contributes $-(-\mathcal L+2+\frac12)$. Collecting terms,
\begin{align}
F_1-1&=\frac\alpha{2\pi}\Bigl\{\int_0^1\!du\Bigl[-\tfrac12\ln D
+\frac{s-2}{2D}(\ln D+\mathcal L)+\frac{3-s}{D}\Bigr]
+\mathcal L-3\Bigr\},
\label{one}\\
F_2&=\frac\alpha{2\pi}\int_0^1\frac{du}{D}.
\end{align}

For $s<0$ introduce $\eta>0$ by
\begin{equation}
s=2(1-\cosh\eta)=-4\sinh^2\frac\eta2,\qquad
\beta\equiv\sqrt{1-\frac4s}=\coth\frac\eta2 .
\label{eta}
\end{equation}
With $v=|1-2u|$, the integral over $u$ becomes one over $0<v<1$, and $D=\cosh^2(\eta/2)-v^2\sinh^2(\eta/2)$. The substitution $v=\coth(\eta/2)\tanh(\tau/2)$ gives
\begin{equation}
D=\frac{\cosh^2(\eta/2)}{\cosh^2(\tau/2)},\qquad
\frac{dv}{D}=\frac{d\tau}{\sinh\eta},\qquad0<\tau<\eta .
\end{equation}
Hence
\begin{align}
\int_0^1\frac{du}{D}&=\frac{\eta}{\sinh\eta},\nonumber\\
\int_0^1\frac{\ln D}{D}du&=\frac2{\sinh\eta}\int_0^\eta\!
\ln\frac{\cosh(\eta/2)}{\cosh(\tau/2)}\,d\tau
=-\frac{G}{\sinh\eta},\nonumber\\
G(\eta)&\equiv-\int_0^\eta\tau\tanh\frac\tau2\,d\tau ,
\label{G}
\end{align}
where the last form follows by parts. A second integration by parts, with $D=1$ at $v=1$, gives
\begin{equation}
\int_0^1\!\ln D\,du=2\int_0^1\frac{\cosh^2(\eta/2)-D}{D}dv
=\eta\coth\frac\eta2-2 .
\end{equation}

Insert these results in (\ref{one}), with $s-2=-2\cosh\eta$ and $3-s=1+2\cosh\eta$. From (\ref{eta}), $\coth\eta=(1+\beta^2)/2\beta$ and $1/\sinh\eta=(\beta^2-1)/2\beta$. The terms proportional to $\eta$ without $\mathcal L$ add up to
\begin{equation}
\eta\left[-\frac\beta2+\frac{\beta^2-1}{2\beta}
+\frac{1+\beta^2}{\beta}\right]=\eta\,\frac{1+2\beta^2}{2\beta},
\end{equation}
and the constants to $1-3=-2$. The form factors are
\begin{align}
F_1-1&=\frac\alpha{4\pi}\Bigl\{\frac{1+\beta^2}\beta(G-\eta\mathcal L)
+\frac{1+2\beta^2}\beta\eta+2\mathcal L-4\Bigr\},
\label{f1}\\
F_2&=\frac\alpha{4\pi}\frac{\beta^2-1}{\beta}\eta .
\label{f2}
\end{align}
At $s\to0$, $\eta\to0$ and $\beta\to2/\eta$. Since $G\sim-\eta^3/6$, the bracket in (\ref{f1}) tends to $-2\mathcal L+4+2\mathcal L-4=0$, as the charge condition requires. In the same limit $F_2=(\alpha/2\pi)\eta/\sinh\eta\to\alpha/2\pi$, the one-loop anomalous magnetic moment.

\subsection{Crossing to the upper side of the cut}

The Feynman prescription selects $s+i0$. Let $\eta=\chi-i\varphi$ with $\chi>0$ and $0<\varphi<\pi$. Then
\begin{equation}
\operatorname{Im}s=2\sinh\chi\sin\varphi>0 ,
\end{equation}
so this strip covers the upper half of the $s$ plane. Its edge $\varphi=0$ is the spacelike axis, the edge $\chi=0$ is $0<s<4$, and the edge $\varphi=\pi$ is the region of real pairs:
\begin{equation}
\eta=\chi-i\pi,\quad s=4\cosh^2\frac\chi2,\quad
\beta=\tanh\frac\chi2,\quad \chi=\ln\frac{1+\beta}{1-\beta}.
\label{cont}
\end{equation}
Here $\beta$ is the speed of each particle in the pair's rest frame. The sign of the imaginary part of $\eta$ is fixed by this path and is not a separate choice.

To continue $G$, put $x=e^{-\eta}$, which from here on is not the Feynman parameter. With $\operatorname{Li}_2(z)=\sum_{n\ge1}z^n/n^2$,
\begin{equation}
G=2\ln x\ln(1+x)+2\operatorname{Li}_2(-x)-\tfrac12\ln^2x+\frac{\pi^2}6 .
\label{dilog}
\end{equation}
The proof is by differentiation. Since $d\operatorname{Li}_2(-x)/dx=-\ln(1+x)/x$,
\begin{equation}
-x\frac{dG}{dx}=\frac{1-x}{1+x}\ln x=-\eta\tanh\frac\eta2=\frac{dG}{d\eta},
\end{equation}
and at $x=1$ the value $\operatorname{Li}_2(-1)=-\pi^2/12$ gives $G=0$. In the strip $|x|<1$, so $\ln(1+x)$ and $\operatorname{Li}_2(-x)$ meet no branch point, and $\ln x=-\eta$.

On the cut, $x=-\rho+i0$ with $\rho=e^{-\chi}=(1-\beta)/(1+\beta)$, and $\ln x=\ln\rho+i\pi$. Therefore
\begin{align}
\operatorname{Re}G&=2\ln\rho\ln(1-\rho)+2\operatorname{Li}_2(\rho)
-\tfrac12\ln^2\rho+\tfrac23\pi^2,
\label{reG}\\
\operatorname{Im}G&=\pi\ln\frac{(1-\rho)^2}{\rho}
=\pi\ln\frac{4\beta^2}{1-\beta^2}=\pi\ln\frac{4p^2}{m^2},
\label{imG}
\end{align}
where $p=\sqrt s\,\beta/2$ is the momentum of either particle in the rest frame. A code that evaluates (\ref{dilog}) with complex arithmetic must take $\operatorname{Im}x\ge0$; a negative signed zero in the imaginary part would give the complex conjugate function, which belongs to $s-i0$.

\section{The two-particle cut, the Coulomb phase and the threshold}

\subsection{Symbols and results carried over}

The units are $\hbar=c=m=1$. The pair has $q=p_1+p_2$, $s=q^2$, $r=(p_1-p_2)/2$, speed $\beta$ and momentum $p=\beta/\sqrt{1-\beta^2}$ in its rest frame. The photon mass is $\lambda$, $\mathcal L=\ln(1/\lambda^2)$, and $\chi=\ln[(1+\beta)/(1-\beta)]$. The first half gave, for $s+i0$ above threshold,
\begin{align}
\operatorname{Re}F_1-1&=\frac\alpha{4\pi}\Bigl\{\frac{1+\beta^2}\beta
(\operatorname{Re}G-\chi\mathcal L)\nonumber\\
&\hspace{3em}+\frac{1+2\beta^2}\beta\chi+2\mathcal L-4\Bigr\},
\label{ref1}\\
\operatorname{Im}F_1&=\frac\alpha{4\beta}\Bigl[(1+\beta^2)
\ln\frac{4p^2}{\lambda^2}-(1+2\beta^2)\Bigr],
\label{imf1}\\
F_2&=\frac{\alpha(1-\beta^2)}{4\pi\beta}(-\chi+i\pi).
\label{f2cut}
\end{align}
These are (\ref{f1}) and (\ref{f2}) with the substitution (\ref{cont}); $\operatorname{Re}G$ is given by (\ref{reG}), and (\ref{imG}) supplies the logarithm in $\operatorname{Im}F_1$. They hold when $\lambda$ is small compared with both $p$ and $m$. For a fast pair, $\lambda\ll p$ alone is not enough for $\operatorname{Re}F_1$. The imaginary parts will now be obtained again, directly from real intermediate pairs.

We have derived the one-loop form factors in closed form and continued them from spacelike momentum to the upper side of the cut, where real pairs are created. It remains to recover their imaginary parts from real intermediate pairs, and to identify the Coulomb phase and the threshold enhancement.
